# Kinetic Energy of the Optimal White-Noise Tail State Below Four Dimensions: a program that tests the result

```python
"""Optimal white-noise fluctuation: T = d B / (4 - d) for 0 < d < 4.

An electron with A = hbar^2/(2m) moves in a Gaussian random potential V,
<V(r)V(r')> = gamma delta(r-r').  The likeliest V with a level at -B
minimizes the action S = integral V^2/(2 gamma).  T is the kinetic energy
of the level.  Reduced units: A = B = 1, V = -f^2, lap f - f + f^3 = 0.
In physical units lengths scale with 1/kappa, kappa^2 = B/A.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson, quad
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar
from scipy.special import gamma as gamma_function


# ---------- optimal profile by shooting, for any dimension ----------
def shoot(center, dim, dense=False):
    start = 1e-3
    curvature = (center - center**3) / dim

    def slope(r, y):
        return [y[1], y[0] - y[0]**3 - (dim - 1) * y[1] / r]

    def crosses_zero(r, y):
        return y[0]

    def turns_up(r, y):
        return y[1]

    crosses_zero.terminal = turns_up.terminal = True
    crosses_zero.direction, turns_up.direction = -1, 1
    return solve_ivp(slope, (start, 40.0),
                     [center + curvature * start**2 / 2, curvature * start],
                     method="DOP853", rtol=1e-10, atol=1e-12,
                     events=(crosses_zero, turns_up), dense_output=dense)


def optimal_profile(dim):
    low, high = 1.2, 50.0
    for _ in range(50):
        middle = (low + high) / 2
        if len(shoot(middle, dim).t_events[0]):
            high = middle
        else:
            low = middle
    path = shoot(low, dim, dense=True)
    r = np.linspace(path.t[0], path.t[-1], 12001)
    f, df = path.sol(r)
    area = 2 * np.pi**(dim / 2) / gamma_function(dim / 2)

    def integral(g):
        return area * (simpson(g * r**(dim - 1), x=r) + g[0] * r[0]**dim / dim)

    norm = integral(f**2)
    half = r[np.argmax(f**2 < f[0]**2 / 2)]
    return dict(center=low, norm=norm, kinetic=integral(df**2) / norm,
                quartic=integral(f**4), half=half,
                potential=integral(f**4) / norm,
                gradient=integral((2 * f * df)**2),
                kinetic_square=integral((f - f**3)**2) / norm,
                rms=np.sqrt(integral(r**2 * f**2) / norm), r=r, f=f)


profiles = {dim: optimal_profile(dim) for dim in (1, 2, 3, 3.5)}
for dim, p in profiles.items():
    assert abs(p["kinetic"] / (dim / (4 - dim)) - 1) < 1e-4
    assert abs(p["potential"] / (4 / (4 - dim)) - 1) < 1e-4

# ---------- wells built from Gaussians, states in a Gaussian basis ----------
exponents = 0.02 * 2.0**np.arange(14)
pair = exponents[:, None] + exponents


def well_state(dim, widths, weights):
    """Scale the well to a ground level at -1; return T, int V^2, gradient."""
    overlap = (np.pi / pair)**(dim / 2)
    kinetic = 2 * dim * np.outer(exponents, exponents) / pair * overlap
    parts = [(2 * w / np.pi)**(dim / 4) * (np.pi / (pair + w))**(dim / 2)
             for w in widths]
    attraction = sum(x * part for x, part in zip(weights, parts))
    values, vectors = eigh(attraction, kinetic + overlap)
    strength, state = values[-1], vectors[:, -1]
    sums = widths[:, None] + widths
    well_overlap = (2 * np.sqrt(np.outer(widths, widths)) / sums)**(dim / 2)
    square = weights @ well_overlap @ weights
    change = np.array([state @ part @ state for part in parts])
    log_gradient = 2 * well_overlap @ weights / square - 2 * change / strength
    ratio = (state @ kinetic @ state) / (state @ overlap @ state)
    return ratio, square / strength**2, log_gradient


many_widths = 0.17 * 3.0**np.arange(6)
free_results, single_results = {}, {}
for dim in (1, 2, 3):
    def log_action(weights):
        _, square, gradient = well_state(dim, many_widths, weights)
        return np.log(square), gradient

    best = minimize(log_action, np.ones(6), jac=True, method="BFGS")
    ratio, square, _ = well_state(dim, many_widths, best.x)
    excess = square / profiles[dim]["quartic"] - 1
    assert -1e-5 < excess < 0.01
    assert abs(ratio / (dim / (4 - dim)) - 1) < 0.03
    free_results[dim] = (ratio, excess)

    def single(log_width):
        return well_state(dim, np.array([np.exp(log_width)]), np.ones(1))

    found = minimize_scalar(lambda x: np.log(single(x)[1]), bounds=(-3, 4),
                            method="bounded", options={"xatol": 1e-8})
    ratio, square, _ = single(found.x)
    off_ratio = single(found.x + np.log(3))[0]
    assert abs(ratio / (dim / (4 - dim)) - 1) < 1e-3
    assert abs(off_ratio / (dim / (4 - dim)) - 1) > 0.05
    assert square > profiles[dim]["quartic"]
    single_results[dim] = (ratio, off_ratio,
                           square / profiles[dim]["quartic"] - 1)

# At d = 4 narrower wells are always cheaper: there is no optimal size.
four = [well_state(4, np.array([w]), np.ones(1))[1] for w in (1., 3., 9., 20.)]
assert np.all(np.diff(four) < 0)

# ---------- d = 1: density of states from the Riccati passage time ----------
noise = 1.0
t = np.linspace(-5, 5, 20001)


def state_count(binding):
    """States per length below -binding; diffusion constant is noise/2."""
    diffusion = noise / 2
    weight = np.exp((binding * t**2 - t**6 / 12) / diffusion)
    return 1 / (np.sqrt(np.pi / diffusion) * np.sum(weight) * (t[1] - t[0]))


def state_density(binding, step=1e-3):
    return (state_count(binding - step) - state_count(binding + step)) / 2 / step


def action_1d(binding):
    return binding**1.5 * profiles[1]["quartic"] / (2 * noise)


def prefactor_power(dim):
    return dim * (5 - dim) / 4


exact_log = np.log(state_density(6.0) / state_density(4.0))
saddle_log = (action_1d(4.0) - action_1d(6.0)
              + prefactor_power(1) * np.log(6.0 / 4.0))
assert abs(exact_log - saddle_log) < 0.02  # next order is about 0.6/S

# ---------- d = 2 with Gaussian-correlated disorder, by Fourier grid ----------
points, box = 192, 24.0
axis = (np.arange(points) - points // 2) * box / points
wave = 2 * np.pi * np.fft.fftfreq(points, box / points)
k2 = wave[:, None]**2 + wave**2


def correlated_well(length):
    """Return T/B and the integral of u^2 (K*u^2); length in 1/kappa."""
    kernel = np.exp(-length**2 * k2 / 2)
    u = 2.2 * np.exp(-(axis[:, None]**2 + axis**2) / 2)
    for _ in range(80):
        smooth = np.fft.ifft2(kernel * np.fft.fft2(u**2)).real
        source, uk = np.fft.fft2(u * smooth), np.fft.fft2(u)
        factor = (np.sum((1 + k2) * abs(uk)**2)
                  / np.sum((uk.conj() * source).real))
        u = np.fft.ifft2(factor**1.5 * source / (1 + k2)).real
    uk = np.fft.fft2(u)
    smooth = np.fft.ifft2(kernel * np.fft.fft2(u**2)).real
    ratio = np.sum(k2 * abs(uk)**2) / np.sum(abs(uk)**2)
    return ratio, np.sum(u**2 * smooth) * (box / points)**2


def correlation_loss(dim, length):
    p = profiles[dim]
    return length**2 / 2 * p["gradient"] / p["quartic"]


white_ratio, white_quartic = correlated_well(0.0)
assert abs(white_ratio - 1) < 1e-4
assert abs(white_quartic / profiles[2]["quartic"] - 1) < 1e-4
small_ratio, small_quartic = correlated_well(0.05)
loss = correlation_loss(2, 0.05)
assert abs(small_quartic / white_quartic - 1 - loss) < 0.1 * loss
assert abs(small_ratio - (2 - 2 * loss) / (2 + 2 * loss)) < 0.2 * loss

# ---------- worked example: ultrathin amorphous-oxide channel ----------
mass, thickness, bulk_noise, binding = 0.3, 3.0, 0.045, 0.10
corr_length, cell_edge, gap, permittivity, temperature = 0.3, 0.33, 3.0, 10., 300.
A = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18  # eV nm^2
kappa = np.sqrt(binding / A)
z = np.linspace(0, thickness, 601)
mode1 = np.sqrt(2 / thickness) * np.sin(np.pi * z / thickness)
mode3 = np.sqrt(2 / thickness) * np.sin(3 * np.pi * z / thickness)
mode_quartic = simpson(mode1**4, x=z)
sheet_noise = bulk_noise * mode_quartic
p2, p3 = profiles[2], profiles[3]
urbach = 2 * sheet_noise / (A * p2["quartic"])
action = binding / urbach

# Diagonalize the physical well on a radial grid, with one and two subbands.
cells = 500
h = 10 / kappa / cells
radius = (np.arange(cells) + 0.5) * h
side = -A * np.arange(1, cells) * h / (h**2 * np.sqrt(radius[1:] * radius[:-1]))
kinetic_grid = np.diag(np.full(cells, 2 * A / h**2)) + np.diag(side, 1) \
    + np.diag(side, -1)
well = -binding * np.interp(kappa * radius, p2["r"], p2["f"])**2
level, vector = eigh(kinetic_grid + np.diag(well), subset_by_index=[0, 0])
level, vector = level[0], vector[:, 0]
kinetic_energy = vector @ kinetic_grid @ vector
potential_energy = vector @ (well * vector)
action_grid = np.sum(2 * np.pi * radius * h * well**2) / (2 * sheet_noise)
assert abs(level / -binding - 1) < 2e-3
assert abs(kinetic_energy / binding - 1) < 5e-3  # grid error of order h^2
assert abs(action_grid / action - 1) < 2e-3

confinement = A * (np.pi / thickness)**2
mix13 = simpson(mode1**3 * mode3, x=z) / mode_quartic
mix33 = simpson(mode1**2 * mode3**2, x=z) / mode_quartic
coupled = np.block([
    [kinetic_grid + np.diag(well), np.diag(mix13 * well)],
    [np.diag(mix13 * well),
     kinetic_grid + np.diag(mix33 * well + 8 * confinement)]])
mixing_shift = eigh(coupled, eigvals_only=True, subset_by_index=[0, 0])[0] - level

# Sizes of the other neglected effects.
corr_ratio, corr_quartic = correlated_well(corr_length * kappa)
kernel_z = np.exp(-(z[:, None] - z)**2 / (2 * corr_length**2)) \
    / np.sqrt(2 * np.pi * corr_length**2)
overlap_z = simpson(mode1**2 * simpson(kernel_z * mode1**2, x=z, axis=1), x=z)
corr_action = action * corr_quartic / white_quartic * mode_quartic / overlap_z
alpha = (1 - mass)**2 / gap
nonparabolic = -alpha * (binding**2 * p2["kinetic_square"]
                         + 2 * confinement * binding * p2["kinetic"])
edge_shift = -sheet_noise * quad(
    lambda k: k / (2 * np.pi) * np.exp(-(corr_length * k)**2 / 2)
    / (A * k**2 + binding), 0, 12 / corr_length, limit=200)[0]
thermal = const.k * temperature / const.e
rms_radius = p2["rms"] / kappa
charging = const.e / (4 * np.pi * const.epsilon_0 * permittivity
                      * rms_radius * 1e-9)
gate_field = 3 * confinement / (thickness * 1e-7) / 1e6
action3 = binding**2 * p3["quartic"] / (2 * bulk_noise * kappa**3)

print("Reduced units A = B = 1: d, f(0), int f^2, int f^4, T/B, -<V>/B")
for dim, p in profiles.items():
    print(f"  {dim:<4} {p['center']:.4f} {p['norm']:.4f} {p['quartic']:.4f}"
          f" {p['kinetic']:.5f} {p['potential']:.5f}")
print("Free minimization over V: d, T/B, excess action (%)")
for dim, (ratio, excess) in free_results.items():
    print(f"  {dim} {ratio:.4f} {100 * excess:.4f}")
print("Gaussian well: d, T/B at best width, T/B off best, excess action (%)")
for dim, (ratio, off, excess) in single_results.items():
    print(f"  {dim} {ratio:.5f} {off:.4f} {100 * excess:.3f}")
print("d=4, int V^2 as well narrows:", " ".join(f"{x:.2f}" for x in four))
print(f"d=1 log density ratio, B=6 to B=4: Riccati {exact_log:.4f},"
      f" saddle {saddle_log:.4f}")
print(f"Inputs: mass {mass} m_e, thickness {thickness} nm, B {binding} eV")
print(f"Bulk disorder strength: {bulk_noise} eV^2 nm^3")
print(f"Cell edge (rough): {cell_edge} nm; equivalent rms site scatter:"
      f" {np.sqrt(bulk_noise / cell_edge**3):.2f} eV")
print(f"A = hbar^2/2m: {A:.4f} eV nm^2")
print(f"Integral of subband mode^4: {mode_quartic:.4f} 1/nm")
print(f"Sheet disorder strength: {sheet_noise:.5f} eV^2 nm^2")
print(f"Decay length 1/kappa: {1 / kappa:.3f} nm")
print(f"Urbach energy E_U: {1000 * urbach:.2f} meV")
print(f"Action S at B: {action:.3f}; from gridded well: {action_grid:.3f}")
print(f"Grid level: {level:.5f} eV")
print(f"Grid kinetic energy T: {kinetic_energy:.5f} eV")
print(f"Grid potential energy <V>: {potential_energy:.5f} eV")
print(f"Well depth at centre: {binding * p2['center']**2:.3f} eV")
print(f"Half-depth radius: {p2['half'] / kappa:.3f} nm")
print(f"Rms state radius: {rms_radius:.3f} nm")
print(f"Correlation length (rough): {corr_length} nm")
print(f"  with correlation: T/B {corr_ratio:.4f}, S {corr_action:.3f}")
print(f"  first-order in-plane loss c: {correlation_loss(2, corr_length*kappa):.4f}")
print(f"Lowest subband energy: {confinement:.4f} eV")
print(f"Level shift by third subband: {1000 * mixing_shift:.2f} meV")
print(f"Gap (rough): {gap} eV; non-parabolicity alpha: {alpha:.3f} 1/eV")
print(f"  non-parabolic level shift, first order in alpha: {1000 * nonparabolic:.2f} meV")
print(f"Second-order shift by small fluctuations, lowest subband only: {1000 * edge_shift:.1f} meV")
print(f"Prefactor power in d=2, before logarithms: {prefactor_power(2):.2f}")
print(f"  its share of the log slope: {100*prefactor_power(2)*urbach/binding:.1f} %")
print(f"Thermal energy at {temperature:.0f} K: {1000 * thermal:.2f} meV;"
      f" over E_U: {thermal / urbach:.2f}")
print(f"Relative permittivity (rough): {permittivity:.0f};"
      f" charging energy scale: {charging:.3f} eV")
print(f"Field whose drop equals the 1-2 subband gap: {gate_field:.2f} MV/cm")
print(f"Thick film, same B: T {binding * p3['kinetic']:.4f} eV, S {action3:.2f},"
      f" depth {binding * p3['center']**2:.2f} eV")
print(f"  half-depth radius {p3['half'] / kappa:.3f} nm,"
      f" first-order loss c {correlation_loss(3, corr_length * kappa):.3f}")
print("every check passed")
```

Printed output:

```
Reduced units A = B = 1: d, f(0), int f^2, int f^4, T/B, -<V>/B
  1    1.4142 4.0000 5.3333 0.33333 1.33333
  2    2.2062 11.7009 23.4018 1.00000 2.00000
  3    4.3374 18.8973 75.5890 3.00000 4.00000
  3.5  7.9171 13.7971 110.3770 7.00000 8.00000
Free minimization over V: d, T/B, excess action (%)
  1 0.3334 0.0009
  2 1.0000 0.0008
  3 3.0000 0.0013
Gaussian well: d, T/B at best width, T/B off best, excess action (%)
  1 0.33333 0.4719 0.168
  2 1.00000 1.5381 0.604
  3 2.99998 5.2760 1.689
d=4, int V^2 as well narrows: 279.00 177.76 138.88 125.94
d=1 log density ratio, B=6 to B=4: Riccati -17.4389, saddle -17.4530
Inputs: mass 0.3 m_e, thickness 3.0 nm, B 0.1 eV
Bulk disorder strength: 0.045 eV^2 nm^3
Cell edge (rough): 0.33 nm; equivalent rms site scatter: 1.12 eV
A = hbar^2/2m: 0.1270 eV nm^2
Integral of subband mode^4: 0.5000 1/nm
Sheet disorder strength: 0.02250 eV^2 nm^2
Decay length 1/kappa: 1.127 nm
Urbach energy E_U: 15.14 meV
Action S at B: 6.604; from gridded well: 6.605
Grid level: -0.10002 eV
Grid kinetic energy T: 0.10002 eV
Grid potential energy <V>: -0.20004 eV
Well depth at centre: 0.487 eV
Half-depth radius: 0.721 nm
Rms state radius: 1.228 nm
Correlation length (rough): 0.3 nm
  with correlation: T/B 0.8663, S 7.629
  first-order in-plane loss c: 0.0963
Lowest subband energy: 0.1393 eV
Level shift by third subband: -5.03 meV
Gap (rough): 3.0 eV; non-parabolicity alpha: 0.163 1/eV
  non-parabolic level shift, first order in alpha: -9.57 meV
Second-order shift by small fluctuations, lowest subband only: -40.9 meV
Prefactor power in d=2, before logarithms: 1.50
  its share of the log slope: 22.7 %
Thermal energy at 300 K: 25.85 meV; over E_U: 1.71
Relative permittivity (rough): 10; charging energy scale: 0.117 eV
Field whose drop equals the 1-2 subband gap: 1.39 MV/cm
Thick film, same B: T 0.3000 eV, S 12.02, depth 1.88 eV
  half-depth radius 0.416 nm, first-order loss c 0.365
every check passed
```
